# Chemical potential drop at the pyramid–dome transition of strained islands: a numerical check

```python
"""
Result under test: two strained island shapes with energies
    E_i(V) = -A_i V + B_i V^(2/3),   i = pyramid, dome,
have equal energy at V* = ((B_dome-B_pyr)/(A_dome-A_pyr))^3, where
    mu_dome - mu_pyr = -(B_dome-B_pyr) / (3 V*^(1/3)),   mu = dE/dV.
A: elastic relaxation per volume; B: surface coefficient; V: island volume.
Energies are relative to the same volume of strained wetting layer.
Both shapes are square pyramids; the steep one stands in for a dome.
Units: nm, eV, K. Material inputs are rough values in the Ge/Si(001) regime.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Inputs
misfit = 0.04
young_GPa = 100.0
poisson = 0.25
gamma_layer, gamma_shallow, gamma_steep = 6.0, 6.0, 6.5
slope_pyr = 0.2
slope_dome = np.sqrt(2.0) / 3.0
lattice_nm = 0.566
temperature = 900.0

atom_volume = lattice_nm**3 / 8
kT = const.k * temperature / const.e
young = young_GPa * 1e9 / (const.e * 1e27)
shear = young / (2 * (1 + poisson))
stress = young * misfit / (1 - poisson)
film_density = stress * misfit


def relaxation_fourier(base, slope, box=None, n=512):
    """Half-space relaxation energy from the Fourier transform of the height."""
    box = 8 * base if box is None else box
    step = box / n
    x = (np.arange(n) - n // 2) * step
    far = np.maximum(np.abs(x)[:, None], np.abs(x)[None, :])
    height = slope * np.clip(base / 2 - far, 0, None)
    q = 2 * np.pi * np.fft.fftfreq(n, step)
    q_abs = np.hypot(q[:, None], q[None, :])
    h_q = step**2 * np.fft.fft2(height)
    integral = np.sum(q_abs * np.abs(h_q)**2) / box**2
    return -film_density * (1 + poisson) * integral


def traction_cells(base, slope, n):
    """Cell centres and tangential forces stress * grad(height) * area."""
    nodes = np.linspace(-base / 2, base / 2, n + 1)
    step = base / n
    far = np.maximum(np.abs(nodes)[:, None], np.abs(nodes)[None, :])
    h = slope * (base / 2 - far)
    along_x = (h[1:, :] - h[:-1, :]) / step
    along_y = (h[:, 1:] - h[:, :-1]) / step
    gx = 0.5 * (along_x[:, 1:] + along_x[:, :-1])
    gy = 0.5 * (along_y[1:, :] + along_y[:-1, :])
    mid = 0.5 * (nodes[1:] + nodes[:-1])
    X, Y = np.meshgrid(mid, mid, indexing="ij")
    position = np.column_stack([X.ravel(), Y.ravel()])
    force = stress * step**2 * np.column_stack([gx.ravel(), gy.ravel()])
    return position, force, step


def green_coupling(pos1, force1, pos2, force2):
    """Sum of F1.G.F2 with the real-space surface Green tensor, no self cells."""
    dx = pos1[:, 0][:, None] - pos2[:, 0][None, :]
    dy = pos1[:, 1][:, None] - pos2[:, 1][None, :]
    r = np.hypot(dx, dy)
    r[r < 1e-10] = np.inf
    dot = force1 @ force2.T
    proj1 = force1[:, 0][:, None] * dx + force1[:, 1][:, None] * dy
    proj2 = force2[:, 0][None, :] * dx + force2[:, 1][None, :] * dy
    total = np.sum((1 - poisson) * dot / r + poisson * proj1 * proj2 / r**3)
    return total / (2 * np.pi * shear)


def relaxation_real_space(base, slope, n):
    pos, force, step = traction_cells(base, slope, n)
    # mean of 1/r over two points in the same unit square
    mean_inverse = 4 * np.arcsinh(1.0) + 4 * (1 - np.sqrt(2.0)) / 3
    own = np.sum(force**2) * mean_inverse / step * (1 - poisson / 2)
    own /= 2 * np.pi * shear
    return -0.5 * (green_coupling(pos, force, pos, force) + own)


def direct_energy(volume, slope, gamma_facet):
    """Island energy from facet vectors and the numerical elastic solution."""
    base = (6 * volume / slope)**(1 / 3)
    apex = np.array([0.0, 0.0, slope * base / 2])
    corner1 = np.array([base / 2, -base / 2, 0.0])
    corner2 = np.array([base / 2, base / 2, 0.0])
    facet = 0.5 * np.linalg.norm(np.cross(corner1 - apex, corner2 - apex))
    surface = 4 * gamma_facet * facet - gamma_layer * base**2
    return surface + relaxation_fourier(base, slope)


def slope_of(energy, volume):
    dv = 1e-3 * volume
    return (energy(volume + dv) - energy(volume - dv)) / (2 * dv)


def surface_coefficient(slope, gamma_facet):
    return (6 / slope)**(2 / 3) * (gamma_facet * np.sqrt(1 + slope**2)
                                  - gamma_layer)


def mu(volume, A, B):
    return -A + 2 * B / (3 * np.cbrt(volume))


# Elastic coefficient, checked by a different representation and by scaling
test_base = 40.0
test_volume = slope_pyr * test_base**3 / 6
elastic = relaxation_fourier(test_base, slope_pyr)
kappa = -elastic / (film_density * (1 + poisson) * slope_pyr * test_volume)
coarse = relaxation_real_space(test_base, slope_pyr, 24)
fine = relaxation_real_space(test_base, slope_pyr, 48)
real_space = 2 * fine - coarse  # removes the leading error, linear in cell size
assert abs(real_space / elastic - 1) < 0.01
half_size = relaxation_fourier(test_base / 2, slope_pyr, box=8 * test_base)
assert abs(8 * half_size / elastic - 1) < 0.01

A_pyr = film_density * (1 + poisson) * kappa * slope_pyr
A_dome = film_density * (1 + poisson) * kappa * slope_dome
B_pyr = surface_coefficient(slope_pyr, gamma_shallow)
B_dome = surface_coefficient(slope_dome, gamma_steep)
dA, dB = A_dome - A_pyr, B_dome - B_pyr
assert B_pyr > 0 and dA > 0 and dB > 0
V_formula = (dB / dA)**3


# Equal energy and chemical-potential drop from directly computed energies
def pyramid(v):
    return direct_energy(v, slope_pyr, gamma_shallow)


def dome(v):
    return direct_energy(v, slope_dome, gamma_steep)


V_star = brentq(lambda v: dome(v) - pyramid(v), 50.0, 50000.0, rtol=1e-10)
mu_pyr, mu_dome = slope_of(pyramid, V_star), slope_of(dome, V_star)
drop = mu_pyr - mu_dome
drop_formula = dB / (3 * np.cbrt(V_star))
assert abs(V_star / V_formula - 1) < 1e-5
assert abs(drop / drop_formula - 1) < 1e-5
assert abs(drop / (dA / 3) - 1) < 1e-5
assert dome(0.8 * V_star) > pyramid(0.8 * V_star)
assert dome(1.2 * V_star) < pyramid(1.2 * V_star)

V_cross = brentq(lambda v: slope_of(dome, v) - slope_of(pyramid, v),
                 0.05 * V_star, V_star, rtol=1e-8)
assert abs(V_cross / V_star - 8 / 27) < 1e-4
assert slope_of(dome, 0.2 * V_star) > slope_of(pyramid, 0.2 * V_star)

# Ordering of all smaller pyramids and larger domes, and a case where it fails
small = [slope_of(pyramid, f * V_star) for f in (0.05, 0.2, 0.5, 1.0)]
large = [slope_of(dome, f * V_star) for f in (1.0, 2.0, 5.0, 20.0)]
assert max(large) < min(small)
gamma_low = 5.8
B_negative = surface_coefficient(slope_pyr, gamma_low)
V_negative = ((B_dome - B_negative) / dA)**3
tiny_volume = 10.0
mu_tiny = slope_of(lambda v: direct_energy(v, slope_pyr, gamma_low),
                   tiny_volume)
mu_dome_negative = slope_of(dome, V_negative)
assert B_negative < 0 and mu_tiny < mu_dome_negative

# Exchange through a shared adatom sea: one dome and five pyramids
A_all = np.array([A_dome] + [A_pyr] * 5)
B_all = np.array([B_dome] + [B_pyr] * 5)
start = V_star * np.array([1.0, 0.6, 0.7, 0.8, 0.9, 1.0])
volumes = start.copy()


def total_energy(v):
    return np.sum(-A_all * v + B_all * np.cbrt(v)**2)


energies = [total_energy(volumes)]
for _ in range(5000):
    potentials = mu(volumes, A_all, B_all)
    volumes = volumes + 0.01 * V_star / drop * (potentials.mean() - potentials)
    energies.append(total_energy(volumes))
    if volumes[1] < 0.3 * V_star:
        break
assert volumes[1] < 0.3 * V_star
assert volumes[0] > start[0] and np.all(volumes[1:] < start[1:])
assert np.all(np.diff(energies) < 0)
assert abs(volumes.sum() / start.sum() - 1) < 1e-10


# Rough estimates of some neglected effects
def transition(Ap, Ad, Bp, Bd, Cp=0.0, Cd=0.0):
    """Equal-energy volume and drop, including optional edge terms C V^(1/3)."""
    def ep(v):
        return -Ap * v + Bp * np.cbrt(v)**2 + Cp * np.cbrt(v)

    def ed(v):
        return -Ad * v + Bd * np.cbrt(v)**2 + Cd * np.cbrt(v)
    v = brentq(lambda x: ed(x) - ep(x), 0.05 * V_star, 200 * V_star)
    return v, slope_of(ep, v) - slope_of(ed, v)


def edge_length_factor(slope):
    return (6 / slope)**(1 / 3) * (4 + 4 * np.sqrt(0.5 + slope**2 / 4))


fraction_pyr, fraction_dome = A_pyr / film_density, A_dome / film_density
V_sat, drop_sat = transition(A_pyr / (1 + fraction_pyr),
                             A_dome / (1 + fraction_dome), B_pyr, B_dome)
edge_energy = 0.3
V_edge, drop_edge = transition(A_pyr, A_dome, B_pyr, B_dome,
                               edge_energy * edge_length_factor(slope_pyr),
                               edge_energy * edge_length_factor(slope_dome))
gamma_shift = 0.1
V_gamma, drop_gamma = transition(
    A_pyr, A_dome, B_pyr,
    surface_coefficient(slope_dome, gamma_steep + gamma_shift))
ge_fraction, ge_other = 0.60, 0.65
V_alloy, drop_alloy = transition(A_pyr * ge_fraction**2,
                                 A_dome * ge_fraction**2, B_pyr, B_dome)


def mixing(x):
    return kT * (x * np.log(x) + (1 - x) * np.log(1 - x))


mixing_change = abs(mixing(ge_other) - mixing(ge_fraction))

# Far-field island repulsion, checked with the full Green tensor
pos, force, _ = traction_cells(test_base, slope_pyr, 24)
distance = 6 * test_base
pair_direct = -green_coupling(pos, force, pos + np.array([distance, 0]), force)
pair_formula = (film_density * (1 + poisson) * test_volume**2
                / (np.pi * distance**3))
assert abs(pair_direct / pair_formula - 1) < 0.03
spacing = 100.0
mu_neighbour = film_density * (1 + poisson) * V_star / (np.pi * spacing**3)
smear_atoms = kT / (drop * atom_volume)
delay = 1.5
drop_delay = (slope_of(pyramid, delay * V_star)
              - slope_of(dome, delay * V_star))

base_pyr = (6 * V_star / slope_pyr)**(1 / 3)
base_dome = (6 * V_star / slope_dome)**(1 / 3)
print(f"misfit strain: {misfit:.3f}; Poisson ratio: {poisson:.2f}")
print(f"Young modulus: {young_GPa:.0f} GPa = {young:.1f} eV/nm^3")
print(f"surface energies layer, shallow, steep: {gamma_layer:.1f}, "
      f"{gamma_shallow:.1f}, {gamma_steep:.1f} eV/nm^2")
print(f"slopes pyramid, dome: {slope_pyr:.4f}, {slope_dome:.4f}")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"atomic volume: {atom_volume:.5f} nm^3")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"misfit stress: {stress:.3f} eV/nm^3")
print(f"film strain-energy density: {film_density:.4f} eV/nm^3")
print(f"elastic shape number kappa (grid value): {kappa:.4f}")
print(f"real-space / Fourier elastic energy: {real_space / elastic:.4f}")
print(f"A pyramid, dome, difference: {A_pyr:.4f}, {A_dome:.4f}, "
      f"{dA:.4f} eV/nm^3")
print(f"B pyramid, dome, difference: {B_pyr:.4f}, {B_dome:.4f}, "
      f"{dB:.4f} eV/nm^2")
print(f"V* from direct energies: {V_star:.1f} nm^3")
print(f"V* from coefficients: {V_formula:.1f} nm^3")
print(f"cube root of V*: {np.cbrt(V_star):.3f} nm")
print(f"atoms in island at V*: {V_star / atom_volume:.0f}")
print(f"base widths pyramid, dome: {base_pyr:.1f}, {base_dome:.1f} nm")
print(f"common energy at V*: {pyramid(V_star):.2f} eV")
print(f"mu pyramid, dome at V*: {mu_pyr:.4f}, {mu_dome:.4f} eV/nm^3")
print(f"drop, direct derivative: {drop:.5f} eV/nm^3")
print(f"drop, one-third law: {drop_formula:.5f} eV/nm^3")
print(f"drop per atom: {drop * atom_volume:.5f} eV")
print(f"adatom-density ratio pyramid/dome: "
      f"{np.exp(drop * atom_volume / kT):.4f}")
print(f"equal-mu volume / V*: {V_cross / V_star:.5f}")
print(f"negative-B case: shallow gamma {gamma_low:.1f} eV/nm^2, "
      f"B {B_negative:.3f} eV/nm^2")
print(f"negative-B case: mu of {tiny_volume:.0f} nm^3 pyramid {mu_tiny:.4f}, "
      f"dome at V* {mu_dome_negative:.4f} eV/nm^3")
print("exchange start, dome then pyramids (V/V*):",
      np.array2string(start / V_star, precision=3))
print("exchange end, dome then pyramids (V/V*):",
      np.array2string(volumes / V_star, precision=3))
print(f"exchange energy change: {energies[-1] - energies[0]:.2f} eV")
print(f"linear relaxed fractions pyramid, dome: {fraction_pyr:.3f}, "
      f"{fraction_dome:.3f}")
print(f"saturating slope estimate: V* {V_sat:.0f} nm^3, "
      f"drop {drop_sat:.4f} eV/nm^3")
print(f"edge energy {edge_energy:.1f} eV/nm: V* {V_edge:.0f} nm^3, "
      f"drop {drop_edge:.4f} eV/nm^3")
print(f"steep gamma +{gamma_shift:.1f} eV/nm^2: V* {V_gamma:.0f} nm^3, "
      f"drop {drop_gamma:.4f} eV/nm^3")
print(f"Ge fraction {ge_fraction:.2f}: V* {V_alloy:.0f} nm^3, "
      f"drop {drop_alloy:.4f} eV/nm^3")
print(f"mixing free-energy change, Ge {ge_fraction:.2f} to {ge_other:.2f}: "
      f"{mixing_change:.5f} eV/atom")
print(f"far-field mu shift from one V* neighbour at {spacing:.0f} nm: "
      f"{mu_neighbour:.6f} eV/nm^3")
print(f"far-field repulsion direct/formula: {pair_direct / pair_formula:.4f}")
print(f"thermal smearing of V*: {smear_atoms:.1f} atoms")
print(f"drop if conversion waits to {delay:.1f} V*: {drop_delay:.4f} eV/nm^3")
print("all tests passed")
```

Running it gives:

```
misfit strain: 0.040; Poisson ratio: 0.25
Young modulus: 100 GPa = 624.2 eV/nm^3
surface energies layer, shallow, steep: 6.0, 6.0, 6.5 eV/nm^2
slopes pyramid, dome: 0.2000, 0.4714
lattice constant: 0.566 nm
atomic volume: 0.02267 nm^3
temperature: 900 K; kT: 0.0776 eV
misfit stress: 33.288 eV/nm^3
film strain-energy density: 1.3315 eV/nm^3
elastic shape number kappa (grid value): 0.9942
real-space / Fourier elastic energy: 0.9980
A pyramid, dome, difference: 0.3309, 0.7800, 0.4491 eV/nm^3
B pyramid, dome, difference: 1.1472, 6.4654, 5.3182 eV/nm^2
V* from direct energies: 1660.7 nm^3
V* from coefficients: 1660.7 nm^3
cube root of V*: 11.842 nm
atoms in island at V*: 73270
base widths pyramid, dome: 36.8, 27.6 nm
common energy at V*: -388.70 eV
mu pyramid, dome at V*: -0.2664, -0.4161 eV/nm^3
drop, direct derivative: 0.14970 eV/nm^3
drop, one-third law: 0.14970 eV/nm^3
drop per atom: 0.00339 eV
adatom-density ratio pyramid/dome: 1.0447
equal-mu volume / V*: 0.29630
negative-B case: shallow gamma 5.8 eV/nm^2, B -0.822 eV/nm^2
negative-B case: mu of 10 nm^3 pyramid -0.5853, dome at V* -0.5144 eV/nm^3
exchange start, dome then pyramids (V/V*): [1.  0.6 0.7 0.8 0.9 1. ]
exchange end, dome then pyramids (V/V*): [2.171 0.297 0.442 0.574 0.698 0.818]
exchange energy change: -407.25 eV
linear relaxed fractions pyramid, dome: 0.249, 0.586
saturating slope estimate: V* 12890 nm^3, drop 0.0756 eV/nm^3
edge energy 0.3 eV/nm: V* 1542 nm^3, drop 0.1459 eV/nm^3
steep gamma +0.1 eV/nm^2: V* 2292 nm^3, drop 0.1497 eV/nm^3
Ge fraction 0.60: V* 35594 nm^3, drop 0.0539 eV/nm^3
mixing free-energy change, Ge 0.60 to 0.65: 0.00198 eV/atom
far-field mu shift from one V* neighbour at 100 nm: 0.000880 eV/nm^3
far-field repulsion direct/formula: 1.0089
thermal smearing of V*: 22.9 atoms
drop if conversion waits to 1.5 V*: 0.1875 eV/nm^3
all tests passed
```
